\section*{How Much of Melting Is Done When Silicon Reaches 1687 K?}

\section{Counting kelvins or counting heat}

\textbf{Q:} I am setting the energy of a laser pulse that must melt a silicon film. The film starts at 300 K and silicon melts at 1687 K. Once the pulse has carried it through those 1387 K, surely the work is nearly finished. A little more energy should turn it all to liquid.

\textbf{A:} You are measuring progress in kelvins, but the laser supplies energy. Let us count the heat per gram. Take a uniform crystal at constant pressure, heated slowly enough for each small region to stay in local equilibrium. Two quantities are needed:
\begin{equation}
h_s=\int_{T_0}^{T_m}c_p(T)\,dT,\qquad L=\text{latent heat at }T_m .
\end{equation}
The sensible heat $h_s$ brings the crystal from $T_0$ to the melting temperature $T_m$. The latent heat $L$ turns crystal at $T_m$ into liquid at $T_m$. On arrival at $T_m$, the share of the complete bill already paid is
\begin{equation}
\phi=\frac{h_s}{h_s+L}=\frac{1}{1+L/h_s}.
\label{share}
\end{equation}
Your expectation requires $L\ll h_s$.

\textbf{Q:} Then I need $h_s$. Can I multiply a constant heat capacity by 1387 K?

\textbf{A:} As a first estimate, yes. Classically, each atom contributes $3k_B$, so one gram contributes $3R/M=0.888$ J/(g K), where $M=28.0855$ g/mol. This gives $0.888\times1387$ J/g, or 1.23 kJ/g. Two corrections matter: vibrations are partly frozen at 300 K, and the heat capacity of the hot crystal exceeds the classical value.

For one oscillator of frequency $\omega$, put $x=\hbar\omega/k_BT$ and $y=x/2$. Its heat capacity in units of $k_B$ is $y^2/\sinh^2y$. Since $\sinh y=y(1+y^2/6+y^4/120+\cdots)$,
\begin{align}
\frac{\sinh^2y}{y^2}&=1+\frac{y^2}{3}+\left(\frac1{36}+\frac1{60}\right)y^4+\cdots
=1+\frac{y^2}{3}+\frac{2y^4}{45}+\cdots,\\
\frac{y^2}{\sinh^2y}&=1-\frac{y^2}{3}+\left(\frac19-\frac2{45}\right)y^4-\cdots
=1-\frac{x^2}{12}+\frac{x^4}{240}-\cdots .
\end{align}
The Debye model distributes the frequencies with weight $3\omega^2/\omega_D^3$ up to $\omega_D=k_B\Theta/\hbar$. The averages of $\omega^2$ and $\omega^4$ are then $3\omega_D^2/5$ and $3\omega_D^4/7$. I add a rough factor $1+aT$ for the continued rise at high temperature:
\begin{equation}
c_p=\frac{3R}{M}(1+aT)\left[1-\frac{\Theta^2}{20T^2}+\frac{\Theta^4}{560T^4}-\cdots\right].
\end{equation}
Rough values for silicon are $\Theta=640$ K and $a=10^{-4}$ K$^{-1}$. Integrating term by term gives $h_s=(3R/M)(A+B)$, with
\begin{align}
A&=T_m-T_0-\frac{\Theta^2}{20}\left(\frac1{T_0}-\frac1{T_m}\right)
+\frac{\Theta^4}{1680}\left(\frac1{T_0^3}-\frac1{T_m^3}\right),\\
B&=a\left[\frac{T_m^2-T_0^2}{2}-\frac{\Theta^2}{20}\ln\frac{T_m}{T_0}
+\frac{\Theta^4}{1120}\left(\frac1{T_0^2}-\frac1{T_m^2}\right)\right].
\end{align}
The numbers are $A=1387-56+4=1335$ K and $B=134$ K. Hence $h_s=0.888\times1469$ J/g, or 1.30 kJ/g. The freezing of vibrations lowers the classical estimate, and the high-temperature rise more than restores it.

\textbf{Q:} And the latent heat?

\textbf{A:} It is roughly 1.80 kJ/g. The complete bill is therefore $1.30+1.80=3.10$ kJ/g, and
\begin{equation}
\phi=\frac{1.30}{3.10}=0.42 .
\end{equation}
When your thermometer has finished its climb, 58\% of the heat is still to be supplied.

\section{Why the temperature waits}

\textbf{Q:} That is a large amount of heat to hide. At $T_m$ the solid has a heat capacity of 1.03 J/(g K), so 1.80 kJ/g could warm it by another 1700 K or so. Why does the heat not do that?

\textbf{A:} Because a partly melted sample has more entropy than a superheated crystal with the same enthalpy. Let $q$ be the heat supplied per gram, $f$ the melted mass fraction, and let subscripts $c$ and $\ell$ denote crystal and liquid. Measuring enthalpy from the crystal at $T_0$, we have
\begin{align}
q&=(1-f)h_c(T)+f h_\ell(T),\\
S&=(1-f)s_c(T)+f s_\ell(T).
\end{align}
Hold $q$ fixed and vary $f$. With $\bar c=(1-f)c_c+fc_\ell$, and $ds=c\,dT/T$ in each phase,
\begin{align}
0&=h_\ell-h_c+\bar c\,\frac{dT}{df},\\
\frac{dS}{df}&=s_\ell-s_c+\frac{\bar c}{T}\frac{dT}{df}
=s_\ell-s_c-\frac{h_\ell-h_c}{T}
=-\frac{g_\ell-g_c}{T},
\end{align}
where $g=h-Ts$ is the Gibbs energy per gram. Above $T_m$ the liquid has the lower $g$, so entropy grows as more crystal melts. Melting absorbs heat and lowers $T$. The process stops when $g_\ell=g_c$, which is the condition defining $T_m$. Below $T_m$ the sign reverses and liquid freezes.

At $T=T_m$ we have $h_c=h_s$ and $h_\ell=h_s+L$. The enthalpy equation becomes $q=h_s+fL$, so
\begin{equation}
f=\frac{q-h_s}{L},\qquad h_s\le q\le h_s+L .
\label{lever}
\end{equation}
For smaller $q$ the sample is solid, and for larger $q$ it is liquid.

\textbf{Q:} So at the moment of arrival, $q=h_s$ and $f=0$. It is not nearly melted; it is not melted at all.

\textbf{A:} Yes, in equilibrium. If some of it did melt at that fixed enthalpy, the temperature would fall below $T_m$, where the entropy argument favours freezing. Add 30\% of $L$, and 30\% is liquid at 1687 K. Add 90\%, and 90\% is liquid at the same temperature. The temperature alone cannot distinguish these states.

\textbf{Q:} What would I see with constant heating power?

\textbf{A:} Without losses, $q$ is proportional to time. The ratio of the completion time to the onset time is
\begin{equation}
\frac{t_{\rm end}}{t_{\rm on}}=\frac{h_s+L}{h_s}=1+\frac{L}{h_s}=2.38 .
\end{equation}
At twice the onset time, $q=2h_s$ and equation (\ref{lever}) gives $f=h_s/L=0.72$. Even doubling the energy that reaches $T_m$ leaves more than a quarter of the silicon solid.

\section{A film under a nanosecond pulse}

\textbf{Q:} My film is 100 nm thick. What does this mean in laser units?

\textbf{A:} Let $\rho=2.33$ g/cm$^3$ and use this density throughout, so that depth means thickness of original solid. The mass per area is $\rho d=2.33\times10^{-5}$ g/cm$^2$. Multiplication by the heats per gram gives
\begin{align}
\rho d\,h_s&=30.4\ \text{mJ/cm}^2,\\
\rho d\,L&=41.9\ \text{mJ/cm}^2,\\
\rho d\,(h_s+L)&=72.3\ \text{mJ/cm}^2 .
\end{align}
These are absorbed fluences. Let the absorbed flux be $J=4.0$ MW/cm$^2$, which is 4.0 mJ/cm$^2$ per nanosecond. A uniform, insulated film reaches $T_m$ after 7.60 ns and is liquid after 18.08 ns.

\textbf{Q:} But ultraviolet light heats the top. The surface must melt before the average temperature reaches $T_m$.

\textbf{A:} It does, and we can find how much sooner. Treat the light as absorbed at the surface $z=0$ and keep the bottom insulated. When the film warms at nearly the same rate everywhere, the heat flux falls linearly from $J$ to zero:
\begin{equation}
-k_s\frac{dT}{dz}=J\left(1-\frac zd\right),\qquad
T(0)-T(z)=\frac{J}{k_s}\left(z-\frac{z^2}{2d}\right).
\end{equation}
Averaging over depth gives
\begin{equation}
T(0)-\bar T=\frac{J}{k_s}\left(\frac d2-\frac d6\right)=\frac{Jd}{3k_s}.
\end{equation}
For hot solid silicon I take a rough $k_s=25$ W/(m K), and the lead is 53 K. The film therefore lacks $1.03\times53=55$ J/g when its surface reaches $T_m$. Subtracting this from $h_s$ moves the onset from 7.60 to 7.28 ns.

At the end the correction has the opposite sign. Heat must cross the liquid to reach the last solid at the bottom. If nearly all of $J$ crosses it, the liquid is hotter than $T_m$ by $J(d-z)/k_\ell$, with mean $Jd/(2k_\ell)$. For $k_\ell=50$ W/(m K) this mean is 40 K. With a liquid heat capacity of 1.00 J/(g K), it costs another 40 J/g and moves completion to 18.32 ns.

\textbf{Q:} Do those simple profiles describe the whole history?

\textbf{A:} They estimate its two ends. For the history I divided the film into 5 nm cells, stored the enthalpy of each, and advanced it in small time steps using Fourier heat flow between neighbours. A cell between $h_s$ and $h_s+L$ stays at $T_m$ while it melts. This gives 7.30 ns for surface onset and 18.31 ns for completion. The onset is read at the centre of the top cell, 2.5 nm below the surface; with finer resolution it tends to 7.28 ns, the value of the formula. When the absorbed energy equals the ideal sensible heat, a little over 1\% of the film is molten, while deeper silicon is still below $T_m$. If heating stopped there and the insulated film became uniform, equation (\ref{lever}) says that this liquid would freeze again.

\textbf{Q:} Could I watch the surface temperature to learn the melt depth?

\textbf{A:} It would be a weak signal. By the linear profile, and with the melt front held at $T_m$, the surface is $Jd/k_\ell=80$ K above $T_m$ at completion. That is small beside the preceding climb of 1387 K, and it depends on flux as well as depth. While the flux is on, the excess over $T_m$ grows roughly in proportion to the melt depth, so a surface just at $T_m$ means that melting is only beginning. Once the flux is off and an insulated film has become uniform, it reads $T_m$ at any melted fraction.

\section{The oxide takes its share}

\textbf{Q:} My film is not insulated. It lies on 1000 nm of silicon oxide. Is that a small correction?

\textbf{A:} Let us calculate it. If the surface of a deep solid is suddenly raised by $\Delta T$, the diffusion equation is solved by $\Delta T\,\mathrm{erfc}[z/(2\sqrt{\alpha t})]$, where $\alpha=k/C$ and $C$ is heat capacity per volume. Its surface slope is $-\Delta T/\sqrt{\pi\alpha t}$. The inward flux and its time integral are
\begin{equation}
j=\frac{k\Delta T}{\sqrt{\pi\alpha t}}=\frac{e\Delta T}{\sqrt{\pi t}},\qquad
Q_{\rm step}=2e\Delta T\sqrt{\frac t\pi},\qquad e=\sqrt{kC}.
\end{equation}
Our film warms gradually. Approximate the interface temperature by a linear rise through $\Delta T=T_m-T_0$ during $t_1$, followed by a hold. A ramp is a sum of small steps $(\Delta T/t_1)\,ds$, and the diffusion equation is linear, so for $t\ge t_1$
\begin{align}
Q&=\frac{2e\Delta T}{t_1\sqrt\pi}\int_0^{t_1}\sqrt{t-s}\,ds\\
&=\frac{4e\Delta T}{3\sqrt\pi\,t_1}\left[t^{3/2}-(t-t_1)^{3/2}\right].
\end{align}

I take rough oxide values $k=1.5$ W/(m K) and $C=2.2$ J/(cm$^3$ K). Adding oxide cells to the numerical calculation, with perfect thermal contact and the same absorbed flux, gives surface onset at 12.33 ns and completion at 28.86 ns. The onset again carries a cell error: finer resolution moves it to 12.28 ns and lowers the onset fluence used below by 0.2 mJ/cm$^2$, while completion stays at 28.86 ns. By completion the diffusion length $2\sqrt{\alpha t}$ in the oxide is about 280 nm, well below 1000 nm, so the oxide counts as deep. Using these times as $t_1$ and $t$, the formula gives a loss of 42.7 mJ/cm$^2$. The heat found in the oxide cells is 42.2 mJ/cm$^2$. The closeness owes something to offsetting errors: the interface runs about 40 K above the ramp halfway to onset, but is still about 120 K below $T_m$ when the surface begins to melt.

\textbf{Q:} That is as large as the latent heat of the film!

\textbf{A:} It is, for this film, this flux and these oxide values. With $k=1.4$, $C=1.6$ the loss would be about 33 mJ/cm$^2$, and with $k=2.0$, $C=2.7$ about 57 mJ/cm$^2$. The absorbed fluence is now 49.3 mJ/cm$^2$ at onset and 115.4 mJ/cm$^2$ at completion. Subtracting the oxide heat from the latter leaves 73.2 mJ/cm$^2$ in the film: the ideal 72.3 plus the small cost of superheated liquid.

\textbf{Q:} Yet $49.3/115.4$ is 43\%, almost the same share as before. Is that a law?

\textbf{A:} No. Here the heating stage grows from 30.4 to 49.3 mJ/cm$^2$, a factor of 1.62. The melting stage grows from 41.9 to 66.1 mJ/cm$^2$, a factor of 1.58. These similar factors nearly cancel in the ratio at this flux; at 2 MW/cm$^2$ the share is 47\%, and at 8 MW/cm$^2$ it is 38\%. If the flux were cut after onset to just the heat entering the oxide, melting would stall while the film still absorbed energy. Equation (\ref{share}) describes heat kept by the silicon, not a universal division of laser energy.

\section{Beside a real annealing process}

\textbf{Q:} How close are these numbers to excimer-laser annealing?

\textbf{A:} The regime is similar: silicon films some tens of nanometres to about 100 nm thick, ultraviolet pulses of tens of nanoseconds, and incident fluences of some hundreds of mJ/cm$^2$. The constant flux is a simplification of a real pulse shape. Reflection separates incident from absorbed energy. With rough reflectivities of 0.6 for solid and 0.7 for liquid, the incident fluence is $49.3/0.4=123$ mJ/cm$^2$ at onset. The melting stage adds $66.1/0.3=220$ mJ/cm$^2$, for a total near 344 mJ/cm$^2$. This assumes that the incident intensity is raised at onset to keep $J$ fixed. If it is not raised, the absorbed flux falls by a quarter and completion comes later. The 123 mJ/cm$^2$ is what this strong pulse has delivered at onset, not the threshold found by weakening a pulse of fixed length. For a Gaussian pulse of 29 ns full width at half maximum and the same reflectivities, the model needs roughly 190 mJ/cm$^2$ incident to reach $T_m$ at the surface and roughly 385 mJ/cm$^2$ to melt the whole film. Counted in absorbed energy, the largest neglect in the insulated budget is the oxide loss, which raises the absorbed completion fluence from about 72 to 115 mJ/cm$^2$.

\textbf{Q:} Does such rapid melting still occur at $T_m$?

\textbf{A:} A moving melt front needs some superheating. On oxide, the mean front speed is 100 nm divided by 16.53 ns, or 6.05 m/s. With an assumed rough slope of 10 K per m/s, the front is about 61 K too hot. Warming the crystal by that amount costs 3.5\% of $L$. The hotter interface and the longer melt also feed the oxide, so completion needs about 4 mJ/cm$^2$ more in all, some 10\% of the film's latent heat, and the surface ends near 150 K above $T_m$ rather than 80 K. Thermal radiation is far smaller: a black surface at $T_m$ emits about $10^{-5}$ of the absorbed flux.

For femtosecond pulses, strong electronic excitation can disorder the lattice before electrons and atoms share a temperature. The sequence of reaching $T_m$ and then melting no longer describes that process.

\textbf{Q:} My film is often deposited amorphous. Does that rescue my rule?

\textbf{A:} Not with rough values. Suppose the amorphous solid melts at 1450 K, stores 0.42 kJ/g more enthalpy than the crystal, and has the crystal's heat capacity. Its sensible heat from 300 K is 1.06 kJ/g. To find its latent heat, start with the crystal's complete bill, cool the liquid by 237 K, and subtract the stored and sensible heats:
\begin{equation}
L_a=3.10-0.24-0.42-1.06=1.38\ \text{kJ/g}.
\end{equation}
The share on arrival is $1.06/(1.06+1.38)=43\%$. This is the share for a uniform film. Amorphous silicon conducts heat poorly, and with a rough 1.5 to 2.7 W/(m K) a 100 nm film at our flux is far from uniform: its surface begins to melt when only some 10 to 25\% of the completion fluence has been absorbed. The estimate also assumes that the film does not crystallize on the way. Crystallization would release heat and raise the melting temperature of the new solid.

\section{How far the lesson carries}

\textbf{Q:} Would preheating help? Then the pulse has fewer kelvins to supply.

\textbf{A:} It reduces the pulse energy, but it makes arrival at $T_m$ an even poorer sign of completion. Integrating the full Debye heat capacity numerically from 700 K gives $h_s=0.965$ kJ/g and $\phi=35\%$. As $T_0$ approaches $T_m$, $h_s$ and $\phi$ both approach zero, while $L$ remains.

Starting colder works the other way, but not far enough. From 10 K the same integration gives $h_s=1.42$ kJ/g and $\phi=44\%$. The last 10 K above absolute zero could add at most $10\times0.74$ J/g, even if the heat capacity stayed at its 300 K value. In this model, no starting temperature makes the sensible heat of crystalline silicon equal its latent heat.

\textbf{Q:} Is $L>h_s$ true of every material?

\textbf{A:} No. For copper, take rough values of 1358 K for melting and 13 kJ/mol for latent heat. The classical sensible heat from 300 K is $3R\times1058$ K, or 26.4 kJ/mol. The share is $26.4/(26.4+13)=67\%$. In copper most of the heat has been supplied on arrival, but the equilibrium melted fraction is still zero. That second statement needs $L>0$, not $L>h_s$.

\textbf{Q:} Then my plan to find the pulse that reaches 1687 K and add 10\% is poor.

\textbf{A:} For a uniform film without losses, solve equation (\ref{lever}) for the energy ratio:
\begin{equation}
\frac{q}{h_s}=1+f\frac{L}{h_s}=1+1.38f .
\end{equation}
Setting the left side to 1.10 gives $f=0.10/1.38$, so your extra 10\% melts about 7\% of the film. Melting half requires 69\% more energy than reaching $T_m$, and melting all requires 138\% more. These percentages belong to the lossless film. On oxide both fluences grow and the margin depends on how the pulse is changed. At constant flux it is $115.4/49.3$, or 134\% more. If instead the length of a flat pulse is fixed at 28.9 ns and its intensity is varied, the pulse that just brings the surface to $T_m$ loses heat to the oxide for its whole length and needs about 62 mJ/cm$^2$ absorbed. Melting half then takes about 46\% more and melting all about 84\% more, while your extra 10\% melts about 8\% of the film.

\textbf{Q:} So before onset I should follow temperature, and after onset I should follow the melted fraction.

\textbf{A:} Or follow enthalpy through both stages. It keeps rising while the temperature waits, and it is what the absorbed pulse, less its losses, supplies.
